# Thermally activated lifetime of a low-k dielectric on cooling: verification in Python

```python
"""
Result under test: at fixed field, a lifetime t = A exp(Ea/kT) with Ea = 0.70 eV
grows by AF = exp[(Ea/k)(1/T_cold - 1/T_hot)], about 9.8, from 125 C to 85 C.
Symbols: Ea activation energy (eV), k Boltzmann constant (eV/K), T temperature (K),
A constant prefactor, AF lifetime ratio cold/hot, F field (MV/cm),
p barrier lowering per unit field (eV per MV/cm), H0 barrier at zero field (eV).
Independent road: diffusion over a barrier by direct integration.
A chain of damage steps, solved with the matrix exponential, takes the Arrhenius
ratio for each step as given and tests whether the whole lifetime follows it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid, quad
from scipy.linalg import expm
from scipy.optimize import brentq

k = const.k / const.e
hot_C, cold_C = 125.0, 85.0
T_hot, T_cold = const.convert_temperature([hot_C, cold_C], "Celsius", "Kelvin")
Ea = 0.70


def arrhenius_ratio(energy, t_hot=T_hot, t_cold=T_cold):
    return np.exp(energy / k * (1 / t_cold - 1 / t_hot))


AF = arrhenius_ratio(Ea)
exponent = Ea * (T_hot - T_cold) / (k * T_hot * T_cold)


# Mean time to diffuse from the well (s = 0) over the barrier (near s = 1).
# Friction is fixed, so the diffusion constant is proportional to kT.
# The potential is height*(3s^2 - 2s^3) - tilt*s, with energies in eV.
def crossing_time(T, height, tilt=0.0):
    s = np.linspace(-0.8, 1.5, 23001)
    u = (height * (3 * s**2 - 2 * s**3) - tilt * s) / (k * T)
    inner = cumulative_trapezoid(np.exp(-u), s, initial=0.0)
    start = s >= -1e-9
    return trapezoid(np.exp(u[start]) * inner[start], s[start]) / (k * T)


def crossing_ratio(height, tilt=0.0):
    return crossing_time(T_cold, height, tilt) / crossing_time(T_hot, height, tilt)


AF_diffusion = crossing_ratio(Ea)
# Tolerance: corrections to the parabolic expansion are of order kT/Ea,
# and only their change between the two temperatures survives in the ratio.
assert abs(AF_diffusion / AF - 1) < 0.005
assert abs(AF_diffusion - 9.8) < 0.1
assert abs(np.exp(exponent) - 9.8) < 0.05


# Four damage steps in sequence; failure is arrival in the last state.
hot_rates = np.array([1.0, 2.0, 3.0, 4.0])  # per year


def failure_time(rates, fraction):
    Q = np.zeros((5, 5))
    for i, rate in enumerate(rates):
        Q[i, i] = -rate
        Q[i, i + 1] = rate

    def excess(log_t):
        return expm(Q * np.exp(log_t))[0, 4] - fraction

    return np.exp(brentq(excess, np.log(1e-3), np.log(1e3), xtol=1e-11))


def chain_ratio(energies, fraction):
    cold_rates = hot_rates / arrhenius_ratio(np.array(energies))
    return failure_time(cold_rates, fraction) / failure_time(hot_rates, fraction)


early, median = 1e-4, 0.5
same_early = chain_ratio([Ea] * 4, early)
same_median = chain_ratio([Ea] * 4, median)
assert abs(same_early / AF - 1) < 1e-5
assert abs(same_median / AF - 1) < 1e-5
mixed_energy = 0.35
mixed = [mixed_energy, Ea, Ea, Ea]
mixed_early = chain_ratio(mixed, early)
mixed_median = chain_ratio(mixed, median)
assert max(mixed_early, mixed_median) < 0.9 * AF
assert abs(mixed_early - mixed_median) > 0.2

# Field lowering of the barrier, tested with the tilted potential.
voltage, gap_nm = 1.0, 10.0
F_use = voltage / gap_nm * 10.0  # 1 V/nm = 10 MV/cm
F_test = 3.0
p = 0.10
H0 = Ea + p * F_use
Ea_test = H0 - p * F_test
AF_test = arrhenius_ratio(Ea_test)
tilted_use = crossing_ratio(H0, p * F_use)
tilted_test = crossing_ratio(H0, p * F_test)
# Tolerances: linear lowering omits terms of second order in the field,
# which are larger at the higher field.
assert abs(tilted_use / AF - 1) < 0.02
assert abs(tilted_test / AF_test - 1) < 0.10
assert arrhenius_ratio(H0) > 1.2 * tilted_use

# Neglected effects.
heating = 5.0
AF_heated = arrhenius_ratio(Ea, T_hot + heating, T_cold + heating)

expansion = 2e-5
field_rise = F_use * (1 / (1 - expansion * (T_hot - T_cold)) - 1)
AF_contracted = AF * np.exp(-p * field_rise / (k * T_cold))

barrier_frequency = 1e13
quantum = const.h * barrier_frequency / const.e


def tunnelling_factor(T):
    def integrand(E):
        return np.exp(-E / (k * T)) / (k * T) / (1 + np.exp(-2 * np.pi * E / quantum))
    return quad(integrand, -Ea, 0, limit=200)[0] + quad(integrand, 0, 1.5, limit=200)[0]


tunnel_hot, tunnel_cold = tunnelling_factor(T_hot), tunnelling_factor(T_cold)
for T, value in ((T_hot, tunnel_hot), (T_cold, tunnel_cold)):
    half = quantum / (2 * k * T)
    assert abs(value - half / np.sin(half)) < 1e-5
AF_tunnel = AF * tunnel_hot / tunnel_cold


# Lifetime when the rate prefactor is proportional to T.
def log_life(T, barrier):
    return barrier / (k * T) - np.log(T)


AF_bare = np.exp(log_life(T_cold, Ea) - log_life(T_hot, Ea))
T_mid = np.sqrt(T_hot * T_cold)
barrier_from_slope = Ea - k * T_mid
step = 1e-3
slope = (log_life(T_mid + step, barrier_from_slope)
         - log_life(T_mid - step, barrier_from_slope))
slope /= 1 / (k * (T_mid + step)) - 1 / (k * (T_mid - step))
assert abs(slope - Ea) < 1e-6
AF_slope = np.exp(log_life(T_cold, barrier_from_slope)
                  - log_life(T_hot, barrier_from_slope))
assert abs(AF_slope / AF - 1) < 1e-3
assert AF_bare / AF > 1.1

life_hot = 2.0
celsius_mistake = np.exp(Ea / k * (1 / cold_C - 1 / hot_C))
ten_cold = arrhenius_ratio(Ea, T_cold + 10, T_cold)
ten_hot = arrhenius_ratio(Ea, T_hot, T_hot - 10)
assert ten_cold > ten_hot

print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"Activation energy at use field: {Ea:.2f} eV")
print(f"Hot temperature: {hot_C:.0f} C = {T_hot:.2f} K")
print(f"Cold temperature: {cold_C:.0f} C = {T_cold:.2f} K")
print(f"kT hot, cold: {k*T_hot:.6f}, {k*T_cold:.6f} eV")
print(f"Ea/k: {Ea/k:.1f} K")
print(f"1/T_cold - 1/T_hot: {1/T_cold-1/T_hot:.5e} 1/K")
print(f"Ea/kT hot, cold: {Ea/(k*T_hot):.4f}, {Ea/(k*T_cold):.4f}")
print(f"Exponent ln AF: {exponent:.4f}")
print(f"Lifetime ratio AF: {AF:.3f}")
print(f"AF from diffusion over barrier: {AF_diffusion:.3f}")
print(f"Lifetime hot, cold: {life_hot:.1f}, {life_hot*AF:.1f} years")
print(f"Mistaken ratio with Celsius reciprocals: {celsius_mistake:.1e}")
print(f"Factor for cooling 95 to 85 C: {ten_cold:.3f}")
print(f"Factor for cooling 125 to 115 C: {ten_hot:.3f}")
print(f"Doubling-per-10-K estimate: {2**((T_hot-T_cold)/10):.1f}")
for energy in (0.65, 0.75):
    print(f"AF for Ea = {energy:.2f} eV: {arrhenius_ratio(energy):.2f}")
print("Chain rates at 125 C:", hot_rates, "per year")
print(f"Failed fractions compared: {early:.4f}, {median:.1f}")
print(f"Chain AF, equal energies: {same_early:.3f}, {same_median:.3f}")
print(f"Energy of first step in mixed chain: {mixed_energy:.2f} eV")
print(f"Chain AF, mixed energies: {mixed_early:.3f}, {mixed_median:.3f}")
print(f"Voltage and gap: {voltage:.1f} V, {gap_nm:.1f} nm")
print(f"Use field, test field: {F_use:.1f}, {F_test:.1f} MV/cm")
print(f"Barrier lowering p: {p:.2f} eV per MV/cm")
print(f"Zero-field barrier H0: {H0:.2f} eV")
print(f"Ea at test field: {Ea_test:.2f} eV")
print(f"AF from test-field Ea: {AF_test:.2f}")
print(f"Tilted-barrier AF, use and test field: {tilted_use:.2f}, {tilted_test:.2f}")
print(f"AF with {heating:.0f} K self-heating: {AF_heated:.2f}")
print(f"Assumed expansion coefficient: {expansion:.1e} 1/K")
print(f"Field rise by gap contraction: {field_rise:.2e} MV/cm")
print(f"AF with gap contraction: {AF_contracted:.3f}")
print(f"Assumed barrier frequency: {barrier_frequency/1e12:.0f} THz")
print(f"Tunnelling rate factor hot, cold: {tunnel_hot:.4f}, {tunnel_cold:.4f}")
print(f"AF with tunnelling: {AF_tunnel:.2f}")
print(f"AF, prefactor T, Ea as bare barrier: {AF_bare:.2f}")
print(f"AF, prefactor T, Ea as plot slope: {AF_slope:.3f}")
print("no test failed")
```

Printed output:

```
Boltzmann constant: 8.617333e-05 eV/K
Activation energy at use field: 0.70 eV
Hot temperature: 125 C = 398.15 K
Cold temperature: 85 C = 358.15 K
kT hot, cold: 0.034310, 0.030863 eV
Ea/k: 8123.2 K
1/T_cold - 1/T_hot: 2.80510e-04 1/K
Ea/kT hot, cold: 20.4023, 22.6809
Exponent ln AF: 2.2786
Lifetime ratio AF: 9.763
AF from diffusion over barrier: 9.748
Lifetime hot, cold: 2.0, 19.5 years
Mistaken ratio with Celsius reciprocals: 1.9e+13
Factor for cooling 95 to 85 C: 1.852
Factor for cooling 125 to 115 C: 1.692
Doubling-per-10-K estimate: 16.0
AF for Ea = 0.65 eV: 8.30
AF for Ea = 0.75 eV: 11.49
Chain rates at 125 C: [1. 2. 3. 4.] per year
Failed fractions compared: 0.0001, 0.5
Chain AF, equal energies: 9.763, 9.763
Energy of first step in mixed chain: 0.35 eV
Chain AF, mixed energies: 7.309, 6.781
Voltage and gap: 1.0 V, 10.0 nm
Use field, test field: 1.0, 3.0 MV/cm
Barrier lowering p: 0.10 eV per MV/cm
Zero-field barrier H0: 0.80 eV
Ea at test field: 0.50 eV
AF from test-field Ea: 5.09
Tilted-barrier AF, use and test field: 9.82, 5.42
AF with 5 K self-heating: 9.20
Assumed expansion coefficient: 2.0e-05 1/K
Field rise by gap contraction: 8.01e-04 MV/cm
AF with gap contraction: 9.738
Assumed barrier frequency: 10 THz
Tunnelling rate factor hot, cold: 1.0632, 1.0789
AF with tunnelling: 9.62
AF, prefactor T, Ea as bare barrier: 10.85
AF, prefactor T, Ea as plot slope: 9.763
no test failed
```
